# In–O bond length at valence one half, and its use in glasses: verification in Python

```python
# Result under test: the bond-valence relation s(R) = exp((R0 - R)/b)
# gives R = R0 - b ln(s), hence R = R0 + b ln(2) for s = 1/2.
# R: In-O bond length, R0: length at valence one, b: softness length,
# all in angstrom; s: dimensionless bond valence.
# Also tested: regular sites with N bonds and formal charge 3, and the
# mean bond length of distorted sixfold sites with valence sum 3.
import numpy as np
from scipy.optimize import brentq

R0 = 1.902
b = 0.37
target_valence = 0.5
indium_charge = 3
split = 0.10
stretch = 0.01


def valence(length):
    return np.exp((R0 - length) / b)


def solve_length(s):
    return brentq(lambda r: valence(r) - s, 1.0, 4.0, xtol=1e-14)


def solve_mean(deviations):
    """Mean length for which the shell has the required valence sum."""
    return brentq(
        lambda m: np.sum(valence(m + deviations)) - indium_charge,
        1.0, 4.0, xtol=1e-14)


# Length at valence one half: root of the definition against the formula.
length_root = solve_length(target_valence)
length_formula = R0 + b * np.log(2)
assert abs(length_root - length_formula) < 1e-11
assert abs(length_root - 2.16) < 0.005

# Slope of length against valence: differences of roots against -b/s.
h = 1e-4
slope_numeric = (solve_length(target_valence + h)
                 - solve_length(target_valence - h)) / (2 * h)
slope_formula = -b / target_valence
assert abs(slope_numeric - slope_formula) < 1e-6

# Regular sites: solve the valence sum against the logarithmic formula.
regular = {}
for n in (4, 5, 6, 7):
    regular[n] = solve_mean(np.zeros(n))
    assert abs(regular[n] - (R0 + b * np.log(n / indium_charge))) < 1e-11
assert abs(regular[6] - length_root) < 1e-11
contraction = regular[6] - regular[5]
assert abs(contraction - b * np.log(6 / 5)) < 1e-11

# Three short and three long bonds.
split_deviations = split * np.array([-1, -1, -1, 1, 1, 1])
split_mean = solve_mean(split_deviations)
split_shift = split_mean - regular[6]
assert abs(split_shift - b * np.log(np.cosh(split / b))) < 1e-11
small_split_shift = split**2 / (2 * b)
excess = small_split_shift - split_shift
excess_bound = split**4 / (12 * b**3)
assert 0 < excess < excess_bound

# General distorted shells: formula for the mean and its lower bound.
rng = np.random.default_rng(7)
smallest_shift = np.inf
number_of_shells = 200
for _ in range(number_of_shells):
    d = rng.normal(0.0, 0.10, 6)
    d -= d.mean()
    mean_length = solve_mean(d)
    predicted = regular[6] + b * np.log(np.mean(np.exp(-d / b)))
    assert abs(mean_length - predicted) < 1e-11
    assert mean_length > regular[6]
    smallest_shift = min(smallest_shift, mean_length - regular[6])

# Bond counting in In2O3 with sixfold indium.
oxygen_coordination = 2 * 6 / 3
oxygen_sum = oxygen_coordination * valence(length_root)
assert abs(oxygen_sum - 2) < 1e-10

rounded_length = round(length_root, 2)
print(f"R0 = {R0:.3f} angstrom")
print(f"b = {b:.2f} angstrom")
print(f"target valence = {target_valence:.1f} (dimensionless)")
print(f"ln 2 = {np.log(2):.6f} (dimensionless)")
print(f"b ln 2 = {b * np.log(2):.6f} angstrom")
print(f"length from root finding = {length_root:.6f} angstrom")
print(f"length from formula = {length_formula:.6f} angstrom")
print(f"rounded length = {rounded_length:.2f} angstrom")
print(f"valence at rounded length = {valence(rounded_length):.5f} (dimensionless)")
print(f"sum of six at rounded length = {6 * valence(rounded_length):.4f} (dimensionless)")
print(f"dR/ds, numerical = {slope_numeric:.5f} angstrom")
print(f"dR/ds, formula = {slope_formula:.5f} angstrom")
print(f"chosen stretch = {stretch:.2f} angstrom")
print(f"valence after stretch = {valence(length_root + stretch):.5f} (dimensionless)")
print(f"mean oxygen coordination = {oxygen_coordination:.1f} (dimensionless)")
print(f"oxygen valence sum = {oxygen_sum:.4f} (dimensionless)")
for n in (5, 6):
    print(f"regular site, N = {n}: valence per bond = {valence(regular[n]):.4f} (dimensionless)")
    print(f"regular site, N = {n}: length = {regular[n]:.5f} angstrom")
print(f"length difference, N = 6 minus N = 5: {contraction:.5f} angstrom")
print(f"chosen split delta = {split:.2f} angstrom")
print(f"split site: short bond = {split_mean - split:.5f} angstrom")
print(f"split site: long bond = {split_mean + split:.5f} angstrom")
print(f"split site: short-bond valence = {valence(split_mean - split):.5f} (dimensionless)")
print(f"split site: long-bond valence = {valence(split_mean + split):.5f} (dimensionless)")
print(f"split site: mean length = {split_mean:.5f} angstrom")
print(f"split site: rise of mean = {split_shift:.6f} angstrom")
print(f"rise from delta^2/(2b) = {small_split_shift:.6f} angstrom")
print(f"excess of approximation = {excess:.6f} angstrom")
print(f"bound on excess = {excess_bound:.6f} angstrom")
print(f"random shells tested = {number_of_shells} (count)")
print(f"smallest rise in random shells = {smallest_shift:.6f} angstrom")
print("all good")
```

Output:

```
R0 = 1.902 angstrom
b = 0.37 angstrom
target valence = 0.5 (dimensionless)
ln 2 = 0.693147 (dimensionless)
b ln 2 = 0.256464 angstrom
length from root finding = 2.158464 angstrom
length from formula = 2.158464 angstrom
rounded length = 2.16 angstrom
valence at rounded length = 0.49793 (dimensionless)
sum of six at rounded length = 2.9876 (dimensionless)
dR/ds, numerical = -0.74000 angstrom
dR/ds, formula = -0.74000 angstrom
chosen stretch = 0.01 angstrom
valence after stretch = 0.48667 (dimensionless)
mean oxygen coordination = 4.0 (dimensionless)
oxygen valence sum = 2.0000 (dimensionless)
regular site, N = 5: valence per bond = 0.6000 (dimensionless)
regular site, N = 5: length = 2.09101 angstrom
regular site, N = 6: valence per bond = 0.5000 (dimensionless)
regular site, N = 6: length = 2.15846 angstrom
length difference, N = 6 minus N = 5: 0.06746 angstrom
chosen split delta = 0.10 angstrom
split site: short bond = 2.07182 angstrom
split site: long bond = 2.27182 angstrom
split site: short-bond valence = 0.63194 (dimensionless)
split site: long-bond valence = 0.36806 (dimensionless)
split site: mean length = 2.17182 angstrom
split site: rise of mean = 0.013352 angstrom
rise from delta^2/(2b) = 0.013514 angstrom
excess of approximation = 0.000161 angstrom
bound on excess = 0.000165 angstrom
random shells tested = 200 (count)
smallest rise in random shells = 0.000406 angstrom
all good
```
